\section*{First-Order Valence Spin-Orbit Splitting in Zincblende Crystals from Atomic Splittings}

\section{Two atoms, one splitting}

A hole near the top of the valence band of gallium arsenide moves in bands that meet at the zone centre $\Gamma$. Spin-orbit coupling leaves four states together at the band edge and places two more, the split-off states, about a third of an electronvolt below. This separation $\Delta$ decides how much energy a hole needs to reach the split-off band, so a full-band transport calculation must reproduce it. In an atomistic model the inputs are properties of the atoms: the arsenic $p$ shell has one splitting and the gallium $p$ shell another. The question is how the two combine.

To first order in spin-orbit coupling the answer is
\begin{equation}
\Delta = w_a\Delta_a + w_c\Delta_c ,\qquad w_a+w_c=1 ,
\label{eq:claim}
\end{equation}
where $a$ and $c$ denote anion and cation, $\Delta_{a,c}$ are the splittings of their $p$ shells, and $w_{a,c}$ are the $p$ populations of the valence state at $\Gamma$. These are populations of one state, not the total charges of the atoms. Equation \eqref{eq:claim} holds under four assumptions:
\begin{enumerate}
\item the basis consists of orthonormal atom-centred orbitals;
\item spin-orbit coupling acts within each atom;
\item the valence triplet contains $p$ orbitals and no $d$ orbitals;
\item spin-orbit energies are small against the separation of the bonding and antibonding $p$ levels.
\end{enumerate}
The second and third are relaxed below, and the error from the fourth is calculated.

\section{The atomic $p$ shell}

Let $\mathbf L$ and $\mathbf S$ be measured in units of $\hbar$. In a spherical potential energy $U(r)$ the spin-orbit operator is
\begin{equation}
H_{\rm so}=\xi(r)\,\mathbf L\cdot\mathbf S,\qquad
\xi(r)=\frac{\hbar^2}{2m^2c^2}\,\frac1r\frac{dU}{dr}.
\label{eq:hso}
\end{equation}
Write the $p$ orbitals as $xf(r)$, $yf(r)$, $zf(r)$. The operator $L_z=-i(x\partial_y-y\partial_x)$ gives zero on $f(r)$, so it acts on the prefactors alone:
\begin{equation}
L_z(xf)=i\,yf,\qquad L_z(yf)=-i\,xf,\qquad L_z(zf)=0 .
\label{eq:lz}
\end{equation}
The other components follow by cyclic permutation. Call the resulting $3\times3$ matrices $\mathbf l$. They are the same for every $p$ shell; the atom enters through the radial average $\zeta=\langle\xi\rangle$. Within the shell, therefore, $H_{\rm so}=\zeta\,\mathbf l\cdot\mathbf S$.

With $\mathbf J=\mathbf l+\mathbf S$ we have $\mathbf J^2=\mathbf l^2+\mathbf S^2+2\,\mathbf l\cdot\mathbf S$, and hence
\begin{equation}
\mathbf l\cdot\mathbf S=\tfrac12\left[J(J+1)-2-\tfrac34\right]
=\begin{cases}+\tfrac12, & J=\tfrac32\ \text{(four states)}\\[2pt] -1, & J=\tfrac12\ \text{(two states)}.\end{cases}
\label{eq:ls}
\end{equation}
The atomic splitting, counted positive when $J=\tfrac32$ lies higher, is
\begin{equation}
\Delta_i=\zeta_i\left(\tfrac12+1\right)=\tfrac32\,\zeta_i ,\qquad i=a,c .
\label{eq:atomic}
\end{equation}

Here $\zeta_i$ belongs to the orbital as it exists in the crystal. Since $\xi(r)$ is largest near the nucleus, what matters is the orbital's amplitude there. If normalization in the crystal raises that inner amplitude by 5\%, the splitting grows by about $1.05^2-1\approx10\%$. Using a free-atom value for $\Delta_i$ is thus an approximation in addition to \eqref{eq:claim}, and in practice a much larger one than this example suggests. A local-density calculation for the free atoms gives about 0.27 eV for arsenic and 0.12 eV for gallium, whereas the in-crystal values used below are roughly 1.5 times as large. With the free-atom values and the weights found below, the rule would give about 0.24 eV for GaAs.

\section{The valence triplet without spin}

At $\Gamma$ all cells carry the same phase. Let $|i,a\rangle$ and $|i,c\rangle$, with $i=x,y,z$, be the normalized sums of anion and cation $p_i$ orbitals over all cells. An anion has four cation neighbours, in the directions
\begin{equation}
\mathbf u=\tfrac1{\sqrt3}(1,1,1),\ \tfrac1{\sqrt3}(1,-1,-1),\ \tfrac1{\sqrt3}(-1,1,-1),\ \tfrac1{\sqrt3}(-1,-1,1).
\end{equation}
Adding components and products of components gives
\begin{equation}
\sum_{\mathbf u}u_i=0,\qquad \sum_{\mathbf u}u_iu_j=\tfrac43\,\delta_{ij}.
\label{eq:sums}
\end{equation}
For instance, the four products $u_xu_y$ are $\tfrac13(1,-1,-1,1)$ and cancel, while each $u_x^2$ is $\tfrac13$.

The coupling of an $s$ orbital to $p_i$ along a bond is proportional to $u_i$, so its sum vanishes: $s$ and $p$ do not mix at $\Gamma$. The coupling of $p_i$ to $p_j$ along a bond is $u_iu_j(V_{pp\sigma}-V_{pp\pi})+\delta_{ij}V_{pp\pi}$. Its sum over the four bonds is $V\delta_{ij}$, with
\begin{equation}
V=\tfrac43(V_{pp\sigma}-V_{pp\pi})+4V_{pp\pi}=\tfrac43\left(V_{pp\sigma}+2V_{pp\pi}\right).
\label{eq:V}
\end{equation}
The twelve nearest atoms of the same species also have $\sum u_i=0$ and $\sum u_iu_j\propto\delta_{ij}$. They shift the on-site energies and leave the structure unchanged.

Away from $\Gamma$ the bonds acquire different phases. For $\mathbf k$ along $x$ and cubic lattice constant $a_0$,
\begin{equation}
\sum_{\mathbf u}e^{i\mathbf k\cdot\mathbf d}\,u_x=\frac{2}{\sqrt3}\left(e^{ika_0/4}-e^{-ika_0/4}\right)=\frac{4i}{\sqrt3}\sin\frac{ka_0}{4},
\end{equation}
where $\mathbf d$ is the bond vector. An $s$ component then enters the state built from $p_x$, while those built from $p_y$ and $p_z$ have none. The three directions are no longer equivalent, and \eqref{eq:claim} is a statement about $\Gamma$.

For each $i$ there remains the same $2\times2$ matrix. Let $E_a$ and $E_c$ be the on-site $p$ energies, with $E_c>E_a$, and define
\begin{equation}
\bar E=\frac{E_a+E_c}2,\qquad D=\frac{E_c-E_a}2,\qquad R=\sqrt{D^2+V^2}.
\end{equation}
Then
\begin{equation}
h=\bar E+\begin{pmatrix}-D&V\\ V&D\end{pmatrix},\qquad E_\pm=\bar E\pm R .
\label{eq:h}
\end{equation}
The lower triplet is the valence state, and the two triplets are separated by $G=2R$. For the eigenvector $(c_a,c_c)$ of $E_-$ the first row reads $(R-D)c_a+Vc_c=0$, so $c_c/c_a=-(R-D)/V$. Normalization and $V^2=(R-D)(R+D)$ give
\begin{equation}
w_a=c_a^2=\frac{V^2}{V^2+(R-D)^2}=\frac{R+D}{(R+D)+(R-D)}=\frac12\left(1+\frac DR\right),
\label{eq:wa}
\end{equation}
and $w_c=c_c^2=\frac12(1-D/R)$. The product of amplitudes, needed later, is
\begin{equation}
c_ac_c=-w_a\frac{R-D}{V}=-\frac{(R+D)(R-D)}{2RV}=-\frac{V}{2R}.
\label{eq:cacc}
\end{equation}

\section{Spin-orbit coupling inside the triplet}

With spin, the valence level has six degenerate states $|i\sigma\rangle=c_a|i\sigma,a\rangle+c_c|i\sigma,c\rangle$. Degenerate perturbation theory requires $H_{\rm so}$ to be diagonalized within this set. Because the coupling is on-site, no element joins $a$ to $c$:
\begin{align}
\langle i\sigma|H_{\rm so}|j\sigma'\rangle
&=c_a^2\,\zeta_a\,(\mathbf l\cdot\mathbf S)_{i\sigma,j\sigma'}+c_c^2\,\zeta_c\,(\mathbf l\cdot\mathbf S)_{i\sigma,j\sigma'}\nonumber\\
&=(w_a\zeta_a+w_c\zeta_c)\,(\mathbf l\cdot\mathbf S)_{i\sigma,j\sigma'} .
\label{eq:proj}
\end{align}
The amplitudes factor out because they are the same for $x$, $y$ and $z$, which is a consequence of \eqref{eq:sums}. The crystal triplet therefore behaves as a single $p$ shell with an averaged $\zeta$. Equations \eqref{eq:ls} and \eqref{eq:atomic} give its splitting,
\begin{equation}
\Delta^{(1)}=\tfrac32(w_a\zeta_a+w_c\zeta_c)=w_a\Delta_a+w_c\Delta_c ,
\label{eq:result}
\end{equation}
which is \eqref{eq:claim}. The quartet moves up by $\Delta^{(1)}/3$ and the doublet down by $2\Delta^{(1)}/3$; weighted by four and two states, the shifts cancel.

Two limits show what the weights do. For $D\gg|V|$, the ionic limit, $R\approx D+V^2/2D$ and $w_c\approx V^2/4D^2$, so the splitting tends to that of the anion. For $D=0$ both weights are $\tfrac12$ and the splitting is the plain average. Since $E_a<E_c$, the anion always has the larger weight in this model, and a heavy anion has more effect than an equally heavy cation.

\section{The error of first order}

The operator $\mathbf l\cdot\mathbf S$ commutes with the spinless Hamiltonian, which is the same for $x$, $y$ and $z$. In the space of all twelve $p$ states, each $J$ therefore has its own $2\times2$ problem. By \eqref{eq:ls} and \eqref{eq:atomic}, $\zeta_i\,\mathbf l\cdot\mathbf S=s\Delta_i$ with $s=\tfrac13$ for $J=\tfrac32$ and $s=-\tfrac23$ for $J=\tfrac12$. Thus
\begin{equation}
h_s=h+s\begin{pmatrix}\Delta_a&0\\0&\Delta_c\end{pmatrix}.
\label{eq:hs}
\end{equation}
The upper triplet has amplitudes $(-c_c,c_a)$, so the added term couples it to the valence state by
\begin{equation}
s\left(-c_cc_a\Delta_a+c_ac_c\Delta_c\right)=-s\,c_ac_c(\Delta_a-\Delta_c).
\end{equation}
The valence level is pushed down by the square of this divided by $G$, namely $s^2w_aw_c(\Delta_a-\Delta_c)^2/G$. Subtracting the doublet shift from the quartet shift gives
\begin{equation}
\Delta^{(2)}=\left(-\tfrac19+\tfrac49\right)\frac{w_aw_c(\Delta_a-\Delta_c)^2}{G}=\frac{w_aw_c(\Delta_a-\Delta_c)^2}{3G}.
\label{eq:second}
\end{equation}
The correction is positive because the doublet is pushed down four times as far as the quartet. It vanishes for $\Delta_a=\Delta_c$. In that case \eqref{eq:hs} adds the constant $s\Delta_a$, and the splitting equals $\Delta_a$ whatever the strength of the coupling; silicon and germanium belong here within this model.

The trace of \eqref{eq:hs} gives a further relation. The two levels of each sector sum to $2\bar E+s(\Delta_a+\Delta_c)$. Subtracting the two sectors shows that the valence and conduction $p$ splittings add up to $\Delta_a+\Delta_c$, without any expansion. What the valence triplet does not take from an atom appears in the conduction triplet. This holds only while the two $p$ shells are the whole space. With the $d$ shell used in the numerical examples below, the sum falls from 0.590 eV to 0.586 eV for the level at $-18$ eV and to 0.449 eV for the level at $-2$ eV.

\section{Terms outside the rule}

\subsection{A cation $d$ shell}

The orbitals $d_{yz}$, $d_{zx}$, $d_{xy}$ can mix with $p_x$, $p_y$, $p_z$ at $\Gamma$. The coupling of $p_x$ to $d_{yz}$ along a bond is proportional to $u_xu_yu_z$, which has the same sign on all four bonds and so survives the sum. Differentiation gives
\begin{equation}
L_z(yz)=-i\,zx,\qquad L_z(zx)=i\,yz,\qquad L_z(xy)=-i(x^2-y^2).
\end{equation}
The last function lies outside the set of three. Comparison with \eqref{eq:lz}, matching $x\to yz$ and $y\to zx$, shows that within the set $\mathbf L$ acts as $-\mathbf l$. The contribution to the splitting is therefore $-\tfrac32w_d\zeta_d$. For a free $d$ shell, $\mathbf L\cdot\mathbf S$ is $1$ for $J=\tfrac52$ and $-\tfrac32$ for $J=\tfrac32$, so $\Delta_d=\tfrac52\zeta_d$. Since $\mathbf L$ does not connect $p$ to $d$, there is no cross term, and
\begin{equation}
\Delta^{(1)}=w_a\Delta_a+w_c\Delta_c-\tfrac35\,w_d\Delta_d,\qquad w_a+w_c+w_d=1 .
\label{eq:d}
\end{equation}
At a fixed ratio of $w_a$ to $w_c$, a $d$ admixture lowers the splitting. If the last term outweighs the others, the doublet lies above the quartet.

\subsection{Coupling between sites}

Orthonormal orbitals have tails on neighbouring atoms, which can produce a spin-orbit element between anion and cation. Let it be $\tfrac23\Delta_x\,\mathbf l\cdot\mathbf S$ between $|i,a\rangle$ and $|j,c\rangle$. It enters \eqref{eq:proj} twice, with weight $c_ac_c$, so by \eqref{eq:cacc} it changes the splitting by
\begin{equation}
2c_ac_c\Delta_x=-\frac VR\,\Delta_x .
\label{eq:inter}
\end{equation}
This term is not an average over populations: it depends on the relative sign of the amplitudes.

\section{Numbers in the regime of gallium arsenide}

Take $E_a=1.0$, $E_c=3.6$, $V_{pp\sigma}=3.0$ and $V_{pp\pi}=-0.75$ eV, with in-crystal $p$-shell splittings $\Delta_a=0.42$ and $\Delta_c=0.17$ eV. These are round model values, roughly typical of tight-binding descriptions of GaAs; the two splittings should not be read as free-atom values. Equation \eqref{eq:V} gives $V=\tfrac43(3.0-1.5)=2.0$ eV. With $D=1.3$ eV,
\begin{equation}
R=\sqrt{1.3^2+2.0^2}=2.385\ {\rm eV},\qquad w_a=\tfrac12\left(1+\frac{1.3}{2.385}\right)=0.7725,
\end{equation}
so $w_c=0.2275$ and $G=4.77$ eV. The splitting is
\begin{equation}
\Delta^{(1)}=0.7725\times0.42+0.2275\times0.17=0.324+0.039=0.363\ {\rm eV}=363\ {\rm meV}.
\end{equation}
The quartet rises by 0.121 eV and the doublet falls by 0.242 eV. Relative to this result, equal weights (0.295 eV) are 19\% low and the anion value alone (0.42 eV) is 16\% high.

Diagonalizing the full $\Gamma$ Hamiltonian with $s$ and $p$ orbitals and spin gives 0.3639 eV, which is 0.75 meV above first order; \eqref{eq:second} predicts 0.77 meV. The order of the remainders was tested by multiplying both atomic splittings by 0.2 and then by 0.1. This halving reduced the remainder after first order by a factor 3.99 and that after second order by 7.995, close to the 4 and 8 expected of quadratic and cubic terms. The conduction $p$ splitting is 0.2261 eV, and the two splittings add to 0.5900 eV $=\Delta_a+\Delta_c$.

The expansion is less accurate when the atoms differ more. With the band parameters held fixed and $\Delta_a=1.00$, $\Delta_c=0.02$ eV, a heavy anion beside a light cation, first order gives 0.777 eV and full diagonalization 0.788 eV. The error is about 11 meV, or 1.3\% of the full value; the second-order term, 11.8 meV, overestimates it by about a tenth.

\subsection{What the model leaves out}

For a $d$ level at $-18$ eV, coupled to the anion $p$ state by 1.5 eV and with $\Delta_d=0.45$ eV, the population is $w_d=0.0053$. The direct term in \eqref{eq:d} is $-1.4$ meV, yet the total change is $-5.7$ meV. The rest comes from the $p$ populations. The deep level pushes the anion $p$ energy up by about $1.5^2/17.9=0.13$ eV, which lowers $D$ by 0.06 eV. Since $dw_a/dD=V^2/2R^3=0.147$ eV$^{-1}$, about 0.009 of the population moves from anion to cation, costing $0.009\times250\approx2.3$ meV. The loss of $p$ weight to the $d$ shell costs about $0.0053\times363\approx1.9$ meV more. Together with the direct term these estimates give $-5.6$ meV.

Equation \eqref{eq:d} was also tested with the $d$ level at $-2$ eV, where $w_d=0.19$ and the first-order splitting falls to 0.226 eV (0.222 eV at full spin-orbit strength). In both cases a diagonalization with all spin-orbit strengths multiplied by $10^{-5}$, its splitting then divided by the same factor, agreed with the formula within $10^{-5}$ eV. The value $w_d=0.0053$ sizes the deep filled shell only. The valence triplet of the real crystal also has $d$-like weight from higher states and from the tails of neighbouring orbitals. In an empirical-pseudopotential wavefunction for GaAs this is about 14\% of the weight inside touching atomic spheres, and more in larger spheres. How much of it counts as $w_d$ depends on the basis. In a model with $p$ orbitals only, its effect is absorbed into the values chosen for $\Delta_a$ and $\Delta_c$.

An intersite strength of 5 meV, assumed for scale, changes the splitting by $-4.2$ meV through \eqref{eq:inter}. A bond stretch of 0.2\%, roughly the result of heating by a few hundred kelvin, changes it by $+0.2$ meV if $V$ falls as the inverse square of the bond length and the other parameters stay fixed. This is not a prediction for the heated crystal. Expansion also lowers the in-crystal $\Delta_i$, and a rough estimate that normalizes the atomic orbitals within a sphere around each atom puts that effect near $-1$ meV, larger and of opposite sign. The atomic inputs matter far more: if both in-crystal splittings are 10\% larger, $\Delta$ rises by 36 meV. This exceeds the second-order term by a factor of nearly fifty. The 10\% is an assumed figure; the step from free-atom to in-crystal values is several times larger.

\subsection{Comparison with the material and its devices}

The measured splitting of GaAs is roughly 0.34 eV. The model value of 0.36 eV lies within the uncertainty of its rough inputs, so the closeness is no measure of the rule's accuracy. Strain in a device channel can break the cubic symmetry used in \eqref{eq:sums}. Suppose strain shifts $p_z$ by $2t/3$ and $p_x$, $p_y$ by $-t/3$, with $|t|\ll\Delta$. The $J=\tfrac32$ states with $|m_J|=\tfrac32$ contain $p_x$ and $p_y$ and shift by $-t/3$. Those with $|m_J|=\tfrac12$ are two thirds $p_z$ and shift by $\tfrac23\cdot\tfrac{2t}3-\tfrac13\cdot\tfrac t3=t/3$. The doublet is one third $p_z$ and does not shift. The distance from the band edge to the split-off level thus becomes $\Delta+|t|/3$; for an assumed $t=50$ meV it grows by about 17 meV to first order in $t$. Strain also mixes the $|m_J|=\tfrac12$ states with the doublet, and the full model gives 19.6 meV for $t=+50$ meV and 18.3 meV for $t=-50$ meV. A biaxial strain of 1\% in GaAs corresponds to $|t|\approx0.12$ eV for a shear deformation potential near $-2$ eV. There $|t|\ll\Delta$ no longer holds, and the growth is 47 to 53 meV against 39 meV from first order.

At 300 K, $k_BT=25.9$ meV and $\Delta^{(1)}/k_BT=14.0$. For non-degenerate holes in equilibrium, a state at the split-off edge is occupied $8\times10^{-7}$ times as often as one at the band edge. Split-off states at $\Gamma$ therefore hold a negligible share of the holes at low field, and they become accessible when the field raises hole energies to several tenths of an electronvolt. The exponent also magnifies errors in $\Delta$: an error of 36 meV, the size found above for a 10\% change of the atomic inputs, changes this occupation ratio by a factor $e^{36/25.9}\approx4$.

\section*{Computed values}
\begin{verbatim}
Anion p energy E_a = 1.00 eV
Cation p energy E_c = 3.60 eV
V_pp_sigma = 3.00 eV
V_pp_pi = -0.75 eV
Anion atomic splitting = 0.420 eV
Cation atomic splitting = 0.170 eV
Gamma coupling V = 2.0000 eV
Half energy difference D = 1.3000 eV
Root R = 2.3854 eV
Triplet separation G = 4.7707 eV
Valence triplet energy without spin-orbit = -0.0854 eV
Anion population w_a = 0.7725
Cation population w_c = 0.2275
Anion contribution = 0.3244 eV
Cation contribution = 0.0387 eV
First-order splitting = 0.3631 eV = 363.1 meV
Quartet shift, first order = 0.1210 eV
Doublet shift, first order = -0.2421 eV
Splitting, full diagonalization = 0.36387 eV
Full minus first order = 0.746 meV
Second-order formula = 0.767 meV
Conduction p splitting, full = 0.22613 eV
Sum of both p splittings, full = 0.59000 eV
Remainder ratio on halving, after 1st order = 3.989
Remainder ratio on halving, after 2nd order = 7.995
Equal-weight guess = 0.2950 eV
Anion-only guess = 0.4200 eV
d shell: energy = -18.0 eV
d shell: coupling to anion p = 1.50 eV
d shell: atomic splitting = 0.45 eV
d shell: population w_d = 0.00527
d shell: direct term = -1.422 meV
d shell: total change = -5.672 meV
Shallow d test (-2 eV): w_d = 0.1930
Shallow d test: first-order splitting = 0.2258 eV
Intersite strength assumed = 5.0 meV
Intersite change of splitting = -4.19 meV
Change if both atomic splittings rise 10% = 36.3 meV
Bond stretch assumed = 0.2 %
Change from bond stretch = 0.191 meV
kT at 300 K = 25.85 meV
Splitting / kT at 300 K = 14.05
Boltzmann factor of split-off edge = 7.94e-07
Heavy-anion case: anion splitting = 1.00 eV
Heavy-anion case: cation splitting = 0.02 eV
Heavy-anion case: first order = 0.7770 eV
Heavy-anion case: full = 0.7876 eV
Heavy-anion case: 2nd-order = 11.79 meV
\end{verbatim}
